\section*{Legendre-expanded exchange ensembles: penalized fit, calibration and error bars, part 2}

An exchange enhancement factor $F_x(s)=\sum_{m=0}^{M-1}a_mP_m(t)$, $t=(s^2-q)/(s^2+q)$, $q=4$, $M=30$, with $s$ the reduced gradient, is fitted to $N$ Hartree--Fock (HF) exchange energy differences $y_i$ at fixed densities. The aim is to explain why the Mg IE1 bar is three times the rms training residual, yet small although $F_x(\infty)$ is almost undetermined. Data and $\omega$ are in eV.

Each difference is $x^Ta$, with training rows $x_i^T$ forming $X$; $x_0$ is the change of the spin-scaled $\int e\,d^3r$, $e(n)=-\tfrac34(\tfrac3\pi)^{1/3}n^{4/3}$. At small $s$, $F_x\approx F_x(0)+\mu s^2$. The fit $\hat a$ minimizes $C(a)=|Xa-y|^2+\omega^2|G(a-a_p)|^2$, with roughness penalty $\Gamma^2=G^TG$ and PBE-shaped prior $a_p=(1.402,0.402,0,\dots)$.

$Z=XG^{-1}$ has singular values $\sigma_k$ and right singular vectors $v_k$; $f_k=\sigma_k^2/(\sigma_k^2+\omega^2)$ and $M_{\rm eff}=\sum_kf_k$. With $A=X^TX+\omega^2\Gamma^2$, $v=x^TA^{-1}x$; for training rows this is the leverage $h_i$. Residuals $r=y-X\hat a$ give $C_0=|r|^2$; leave-one-out (LOO) residuals $r_i/(1-h_i)$ give $C_{\rm LOO}$, their sum of squares, whose minimum selects $\omega$. Without datum $i$, $A_{-i}=A-x_ix_i^T$ and
\begin{equation}
x_i^TA_{-i}^{-1}=x_i^TA^{-1}\Big(1+\frac{h_i}{1-h_i}\Big)=\frac{x_i^TA^{-1}}{1-h_i}.
\label{sm}
\end{equation}

The ensemble $p(a)\propto e^{-C/\tau}$ has covariance $\Omega=\frac\tau2A^{-1}$; standard normal numbers $\xi$ generate its members. Bars follow from
\begin{equation}
\sigma^2=x^T\Omega x=\frac\tau2\sum_k\frac{(x^TG^{-1}v_k)^2}{\sigma_k^2+\omega^2},\qquad \mathrm{cov}=x^T\Omega x' .
\label{prop}
\end{equation}
Calibration sets $\tau=2C_{\rm LOO}/M_{\rm eff}$; the in-sample variant is $\tau_0=2C_0/M_{\rm eff}$, and the Bayesian posterior has $\tau_B=2C_0/(N-M_{\rm eff})$. Repeating the data $k$ times with $\omega^2\to k\omega^2$ preserves the $\tau_0$ covariance but multiplies the posterior's by $(N-M_{\rm eff})/(kN-M_{\rm eff})$.

Lowering $M$ lowers $v$ by $\Delta v\ge0$, raises the minimum cost by $\Delta C\ge0$, and shifts a prediction by
\begin{equation}
|x^T\delta a|\le\sqrt{\Delta v\,\Delta C}.
\label{bound}
\end{equation}
The truncation measure is $\eta=\|T\|_2/\omega$, where $T$ is the deleted columns of $Z$ with the target's row $x^TG^{-1}$ appended.

\section{Worked example}

The densities are HF/cc-pVDZ (restricted for singlets, unrestricted otherwise) for Li--F and Na--Cl and their cations. The data are $E_x^{\rm HF}({\rm ion})-E_x^{\rm HF}({\rm parent})$ for first and second ionization (IE1, IE2), omitting the core ionizations of Li$^+$ and Na$^+$ and holding out Mg, so $N=24$. The target is the exchange energy of these determinants; correlation plays no part. The printed output serves as the numerical check: the fit, $M_{\rm eff}$ and the LOO residuals are tested against explicit least-squares refits, and the bars against a QR solution and 40\,000 members.

The singular values fall from 58.2, 3.36, 0.776~eV to 0.0202~eV for the tenth. The LOO minimum is at $\omega=0.01585$~eV, where the tenth mode has $f=0.0202^2/(0.0202^2+0.01585^2)=0.62$ and $M_{\rm eff}=10.02$. The rms errors relative to HF are 0.027~eV in sample, 0.055~eV LOO and 0.20~eV for the prior. BEEF-vdW exchange gives 0.36~eV; it was not fitted to this target, so the figure does not rank it. The temperatures are
\begin{align}
\tau&=2(0.0733)/10.02=0.0146~{\rm eV}^2,\quad\tau_0=2(0.0170)/10.02=0.0034~{\rm eV}^2,\nonumber\\
\tau_B&=2(0.0170)/(24-10.02)=0.0024~{\rm eV}^2 .
\end{align}
The members give a cost rise of 0.2190~eV$^2$ against $M\tau/2=0.2196$, and $\sum\sigma_i^2=0.0732$~eV$^2$ against 0.0733. For O IE2, $r=15.605-15.673=-0.068$~eV and the LOO residual is $-0.158$~eV, so $1-h=0.43$ and $\sigma^2=0.0733\times0.57/10.02$, that is $\sigma=0.065$~eV as printed.

For Mg IE1 the prior gives $3.6470(1.402)-2.7191(0.402)=4.020$~eV, 0.237~eV above HF. The first six fitted terms are
\begin{equation}
5.6368-1.7666+0.0254-0.1243+0.0058-0.0160=3.761~{\rm eV},
\end{equation}
and orders 6 to 29 add 0.039~eV to reach 3.800~eV. The bar is 0.083~eV (0.0030~Ha), and $(3.7828-3.7999)/0.0828=-0.21$. For IE2 the fit is $5.073\pm0.058$~eV (0.0021~Ha) against 5.086~eV. The correlation is 0.58, so the double ionization has
\begin{equation}
\sigma^2=0.0828^2+0.0580^2+2(0.580)(0.0828)(0.0580)=0.0158~{\rm eV}^2,
\end{equation}
or 0.126~eV, where independent bars would give 0.101~eV. The total exchange energy of Mg is $-433.9\pm5.0$~eV against $-435.2$~eV, a bar 60 times that of IE1. Differences must therefore be formed member by member with common $\xi$, or from the differenced row $x$.

The opening factor of three can now be traced. Replacing $C_0$ by $C_{\rm LOO}$ multiplies every bar by $\sqrt{0.0733/0.0170}=2.08$, which takes Mg IE1 from 0.040 to 0.083~eV. The remaining factor, $0.040/0.027=1.5$, means that $v$ of this row exceeds the mean training leverage $M_{\rm eff}/N$, since the rms training bar under $\tau_0$ is the rms residual by calibration. Modes with $\sigma_k<\omega$ supply 32\% of the variance. The posterior bar is 0.034~eV, and fourfold duplication with $\omega^2\to4\omega^2$ multiplies it by $\sqrt{13.98/85.98}=0.403$ while the $\tau_0$ bar stays fixed.

The bar on $F_x$ is 0.03 to 0.05 at $s=0$, 0.5 and 1, then 0.10 at $s=2$, 0.29 at $s=3$ and 1.5 at infinity, and $\mu=0.15\pm0.65$. The data constrain $F_x$ weakly at large $s$: when the changes of the spin-scaled $\int e\,d^3r$ on ionization are binned in $s$, between 1 and 2\% of their summed magnitude lies at $s>3$, for bin widths from 0.05 to 1. This share refers to gross changes pooled over the training rows; for Mg IE1 the region $s>3$ contributes about $-0.3$~eV to the net $x_0=3.65$~eV. Equation~(\ref{prop}) shows that the spread of $F_x(\infty)$ enters an energy through the overlap of its row with the same modes, so a large spread there is compatible with a small energy bar.

\section{Stability and failure modes}

\emph{Conditioning.} For $M>N$ the matrix $Z^TZ+\omega^2$ has condition number $1+(\sigma_1/\omega)^2=1+(58.2/0.01585)^2\approx1.3\times10^7$, the square of that of $Z$ stacked on $\omega I$. The decomposition avoids forming it. A thin decomposition drops the $M-N$ unseen directions, each of variance $\tau/2\omega^2$; training bars are unaffected because $XG^{-1}v_k=0$ there, while bars for new rows lose those non-negative terms of Eq.~(\ref{prop}). As $\omega\to0$ with full row rank, $h_i\to1$ and $r_i/(1-h_i)$ becomes a ratio of small numbers.

\emph{Truncation is not converged at the selected $\omega$.} Here $\eta=0.0552/0.01585=3.5$ for $20\to30$ and 1.4 for $30\to40$; $\eta<0.05$ would need $\omega>1.1$ and 0.44~eV. Mg IE1 moves $3.790\to3.800\to3.809$~eV, by 0.010 and 0.009~eV, within the bounds of 0.062 and 0.022~eV. The first step is $0.0098/0.0828=0.12$ of the bar, beyond the $0.1\sigma$ tolerance that holds for $\eta<0.05$; the second, $0.0089/0.0907=0.098$, is barely inside it and hardly smaller than the first. The bar runs 0.086, 0.083, 0.091~eV. Its fall from $M=20$ to 30 does not contradict $\Delta v\ge0$: $\sigma^2=\tau v/2$ then requires a smaller $\tau$, which is recalibrated at each $M$. Here $v$ rises from 0.65 to 0.94 while $\tau$ falls from 0.0230 to 0.0146~eV$^2$, mainly because $C_{\rm LOO}$ falls from 0.104 to 0.073~eV$^2$ and to a lesser extent because $M_{\rm eff}$ rises from 9.07 to 10.02. In this example $M$ acts as part of the regularization, and the bar deserves one significant figure at most. The range 0.08 to 0.09~eV covers these three bases on one grid and is not a converged limit. A finer grid shifts O IE1 by 0.003~eV at fixed coefficients, which does not bound the shifts of the other rows; a refit on a finer grid would also change $\tau$ and the bars.

\emph{Shallow selection.} The LOO rms is 0.064, 0.057 and 0.090~eV at $\omega=10^{-3}$, $10^{-2}$ and $10^{-1}$~eV, while $M_{\rm eff}$ goes from 16.8 to 5.4. The closeness of the first two values is not a property of the data: it depends on the quadrature, and the value at $\omega=10^{-3}$~eV rises when all rows are rebuilt on a finer grid. At the selected $\omega$ a grid of 150 radial and up to 302 angular points takes the LOO rms from 0.055 to 0.052~eV and the Mg IE1 bar from 0.083 to 0.078~eV. A minimum at $\omega\lesssim10^{-3}$~eV should therefore not be used for selection before the grid is converged. On the original grid the Mg IE1 bar at $\omega=10^{-3}$~eV is 0.15~eV with $\tau$ recalibrated there, wider than at the selected value. The two O data supply $0.122^2+0.158^2=0.040$ of the 0.0733~eV$^2$, so $\tau$ rests on few points. IE1 and IE2 of an element share the cation, so a left-out datum is not independent of those that remain.

\emph{Calibration out of sample.} Rebuilding $\omega$ and $\tau$ without each datum in turn gives ratios of error to bar with rms 0.83, median magnitude 0.50 and maximum 2.3; 21 of 24 lie within one bar and 22 within two. These are findings, with no tolerance asserted. Equation~(\ref{sm}) shows that a held-out row has $x_i^TA_{-i}^{-1}x_i=h_i/(1-h_i)>h_i$, so the held-out inflation enters both through $v$ and through $C_{\rm LOO}$. This double counting enlarges the held-out bars and so lowers the ratios; how much of the rms below one it accounts for is not determined here.

\emph{Model form and constraints.} Every member is a GGA, and the ensemble does not represent errors of that form separately. In the fit, part of such an error shifts $\hat a$. At fixed $\omega$ the part left in the residuals enters the bars through the single number $\tau$ and is shared by leverage, with no regard to where it arises. The residuals also select $\omega$, which changes the shape of $\Omega$. Tripling all residuals moves $\omega$ to 0.032~eV and the ratio of $v$ for Mg IE1 to the mean leverage from 2.2 to 1.9. Reversing the sign of the two O residuals lowers $\omega$ and raises the ratio, by amounts that depend on the grid: to $3\times10^{-4}$~eV, inside the grid-sensitive range, and 5.7 on the original grid, but to 0.008~eV and 2.9 with the rows rebuilt on 150 radial and up to 302 angular points. The calibration says nothing about systems or properties unlike the training set. The fit gives $F_x(0)=1.02\pm0.04$, compatible with the uniform-gas value, and $F_x(3)=1.84\pm0.29$, above the prior's ceiling of 1.804 though within its bar. Linear equality constraints such as $F_x(0)=1$ can be imposed on $a$ before the fit, by eliminating coefficients, so that all members inherit them. An inequality such as a ceiling on $F_x$ cannot be imposed this way, and a Gaussian ensemble with nonzero spread in that quantity always gives a nonzero probability to members that violate it.

\section*{Numbers as computed}
\begin{verbatim}
N = 24, M = 30, q = 4.0, prior a0 a1 = 1.402 0.402, members K = 40000, 1 Ha = 27.2114 eV
O atom PBE Ex Legendre / libxc (Ha): -8.174115 -8.174115; q_PBE = 3.6626
O atom BEEF-vdW Ex Legendre / libxc (Ha): -8.481674 -8.481674
BEEF-vdW projected a0..a3: 1.5165 0.4414 -0.0918 -0.0235; max|a_m|, m>=30: 7.9e-12
Mg SCF: E_0 = -14.58864 Ha; lam=0.02 linear term -0.29177 Ha
Mg SCF remainder lam=0.02, 0.04 (Ha): -6.629e-05 -2.636e-04; ratio 3.976
Gamma^2 entries 22 33 24 44: 18.0 150.0 60.0 690.0; 29,29: 5.494e+07
singular values (eV): 58.2 3.36 0.776 0.325 0.117 0.0811 0.0554 0.0395 0.0243 0.0202
scan w = 1e-04 eV: Meff 20.08, rms fit 0.0079 eV, rms LOO 0.0967 eV
scan w = 1e-03 eV: Meff 16.75, rms fit 0.0119 eV, rms LOO 0.0635 eV
scan w = 1e-02 eV: Meff 11.26, rms fit 0.0246 eV, rms LOO 0.0574 eV
scan w = 1e-01 eV: Meff 5.37, rms fit 0.0627 eV, rms LOO 0.0901 eV
scan w = 1e+00 eV: Meff 2.42, rms fit 0.1203 eV, rms LOO 0.1399 eV
scan w = 1e+01 eV: Meff 1.08, rms fit 0.1934 eV, rms LOO 0.2050 eV
scan w = 1e+02 eV: Meff 0.25, rms fit 0.2039 eV, rms LOO 0.2064 eV
scan w = 1e+03 eV: Meff 0.00, rms fit 0.2045 eV, rms LOO 0.2045 eV
chosen w = 0.01585 eV, Meff = 10.0178 (refit trace 10.0178)
C0 = 0.0170 eV^2, C_LOO = 0.0733 eV^2; rms 0.0266, 0.0553 eV
rms error prior 0.2045 eV, BEEF-vdW exchange 0.3597 eV
tau (LOO) 0.0146, tau0 (C0) 0.0034, tauB (posterior) 0.0024 eV^2
fitted a0..a7: 1.5456 0.6497 0.0721 -0.1160 -0.0138 0.0434 -0.0095 0.0180
F_x(s=0.0) = 1.0219 +- 0.0417 (prior 1.0000)
F_x(s=0.5) = 1.0701 +- 0.0259 (prior 1.0473)
F_x(s=1.0) = 1.0820 +- 0.0494 (prior 1.1608)
F_x(s=2.0) = 1.4973 +- 0.1018 (prior 1.4020)
F_x(s=3.0) = 1.8434 +- 0.2855 (prior 1.5566)
F_x(s=inf) = 2.1734 +- 1.5416 (prior 1.8040)
mu = 0.1543 +- 0.6524 (prior 0.2010)
training: HF, fit, sigma, LOO residual (eV)
Li: IE1 3.554 3.557 0.040 -0.005
Be: IE1 4.539 4.535 0.058 +0.006 | IE2 6.143 6.150 0.049 -0.010
B: IE1 7.788 7.758 0.048 +0.045 | IE2 7.219 7.236 0.056 -0.030
C: IE1 9.324 9.325 0.043 -0.001 | IE2 11.957 11.933 0.062 +0.051
N: IE1 11.184 11.151 0.054 +0.053 | IE2 13.701 13.698 0.048 +0.005
O: IE1 8.897 8.957 0.061 -0.122 | IE2 15.605 15.673 0.065 -0.158
F: IE1 11.031 11.037 0.069 -0.017 | IE2 12.422 12.416 0.075 +0.028
Na: IE1 3.294 3.294 0.052 +0.000
Al: IE1 5.535 5.500 0.044 +0.047 | IE2 5.649 5.623 0.074 +0.107
Si: IE1 6.564 6.558 0.032 +0.007 | IE2 8.135 8.160 0.050 -0.038
P: IE1 7.823 7.806 0.054 +0.029 | IE2 9.137 9.155 0.041 -0.023
S: IE1 6.834 6.807 0.057 +0.049 | IE2 10.350 10.326 0.057 +0.042
Cl: IE1 7.999 7.961 0.047 +0.054 | IE2 9.031 9.036 0.064 -0.012
sampled cost rise 0.2190 vs M tau/2 0.2196 eV^2; sampled sum sigma^2 0.0732 eV^2
Mg IE1 row x0..x5 (eV): 3.6470 -2.7191 0.3517 1.0718 -0.4201 -0.3688
Mg IE1: HF 3.7828, fit 3.7999 +- 0.0828 eV (0.00304 Ha), sampled 0.0821, z -0.21
Mg IE2: HF 5.0858, fit 5.0731 +- 0.0580 eV (0.00213 Ha), z +0.22
correlation 0.5801; IE1+IE2 sigma 0.1257 eV, if independent 0.1011 eV
Mg total Ex: HF -435.20, fit -433.86 +- 4.97 eV
Mg IE1 sigma with tau0 0.0399, tauB 0.0338 eV; variance share sv<w 0.318
4x duplicated data, sigma ratio: ensemble 1.0000, posterior 0.4033
Mg IE1 at chosen w (eV): M=20 3.7901 +- 0.0863 (Meff 9.07); M=30 3.7999 +- 0.0828 (Meff 10.02); M=40 3.8088 +- 0.0907 (Meff 10.58)
M 20->30: |T| 0.0552 eV, eta 3.482, shift +0.0098 eV, bound 0.0624 eV, eta<0.05 for w > 1.1 eV
M 30->40: |T| 0.0218 eV, eta 1.375, shift +0.0089 eV, bound 0.0218 eV, eta<0.05 for w > 0.436 eV
finer-grid shift of O IE1 +0.00261 eV
nested LOO: rms z 0.831, median|z| 0.503, max|z| 2.30, |z|<1: 21/24, |z|<2: 22/24
\end{verbatim}
